# Pomeranchuk stability conditions: from a deformed Fermi surface to a model palladium film

## Premises and notation

Consider a uniform, isotropic electron liquid at zero temperature, in $d=3$ or $d=2$ dimensions, with a single Fermi surface of radius $k_F$ and no spin–orbit coupling. In Landau's Fermi-liquid theory its low-lying states are labelled by the occupations of quasiparticle states $(\mathbf k,\sigma)$, where $\sigma=\pm1$ is the spin along a fixed axis of arbitrary direction. In the reference state all states with $k<k_F$ are filled and the rest are empty.

The quasiparticle energy $\xi_k$, measured from the chemical potential $\mu$, is a smooth function of $k$. Near the Fermi surface

$$\xi_k=\hbar v_F(k-k_F),\qquad v_F=\frac{\hbar k_F}{m^*},$$

and the effective mass $m^*$ is taken as an independent, positive parameter.

Equilibrium at fixed $\mu$ minimises the grand potential, that is, the energy minus $\mu$ times the particle number. Let $\Omega$ be its value per unit volume (per unit area for $d=2$). A change $\delta n_{\mathbf k\sigma}$ of the occupations changes it by Landau's functional

$$\delta\Omega=\sum_\sigma\int_{\mathbf k}\xi_k\,\delta n_{\mathbf k\sigma}+\frac12\sum_{\sigma\sigma'}\int_{\mathbf k}\int_{\mathbf k'}f_{\sigma\sigma'}(\mathbf k,\mathbf k')\,\delta n_{\mathbf k\sigma}\,\delta n_{\mathbf k'\sigma'},\tag{1}$$

where $\int_{\mathbf k}=\int d^dk/(2\pi)^d$. The interaction $f$ is continuous and splits into a spin-symmetric and a spin-antisymmetric part, $f_{\sigma\sigma'}=f^s+\sigma\sigma'f^a$. A neutralising background is taken to follow any change of density, so $f$ contains no macroscopic electrostatic energy.

The deformations to be tested are uniform in space. They move the Fermi radius of spin $\sigma$ in the direction $\hat{\mathbf k}$ to $k_F+u_\sigma(\hat{\mathbf k})$, with

$$u_\sigma=u^s+\sigma u^a,\qquad |u_\sigma|\ll k_F .$$

The part $u^s$ moves both spin surfaces together, and $u^a$ moves them oppositely. We call the liquid **stable** if the term of second order in $u$ in $\delta\Omega$ is positive for every nonzero deformation. Angle brackets $\langle\dots\rangle$ denote an average over the directions $\hat{\mathbf k}$.

## Problem 1. The cost of a deformation without interaction

*Find the density of states $N_0$ at the Fermi surface, counting both spins. Then evaluate the first term of Eq. (1) to second order in $u$.*

**Solution.** The electron density is $n=k_F^3/3\pi^2$ in three dimensions and $n=k_F^2/2\pi$ in two. Differentiating with respect to $k_F$ and dividing by $d\xi/dk=\hbar v_F$ gives

$$N_0=\frac{m^*k_F}{\pi^2\hbar^2}\quad(d=3),\qquad N_0=\frac{m^*}{\pi\hbar^2}\quad(d=2).$$

In a thin shell around the Fermi surface, the integral for one spin therefore becomes

$$\int_{\mathbf k}\ \to\ \frac{N_0}{2}\int d\xi\,\langle\dots\rangle .$$

Where $u_\sigma>0$, states with $0<\xi<\hbar v_Fu_\sigma$ are filled. Where $u_\sigma<0$, states with $\hbar v_Fu_\sigma<\xi<0$ are emptied, so $\xi$ and $\delta n$ are both negative. Either case gives

$$\int\xi\,\delta n\,d\xi=\int_0^{\hbar v_Fu_\sigma}\xi\,d\xi=\tfrac12(\hbar v_Fu_\sigma)^2 .$$

The variation of the density of states and of the velocity across the shell adds a further factor of $u$ and so enters at third order. Using $u_+^2+u_-^2=2(u^s)^2+2(u^a)^2$, we obtain

$$\delta\Omega_1=K\left\langle (u^s)^2+(u^a)^2\right\rangle,\qquad K=\tfrac12N_0(\hbar v_F)^2 .\tag{2}$$

Since $K>0$, the liquid without interaction is stable.

A rigid shift of the Fermi sea by a small wave vector $b$ checks the prefactor. To first order it is the deformation $u^s=b\cos\vartheta$, where $\vartheta$ is measured from the direction of the shift. Because $\langle\cos^2\vartheta\rangle=1/d$, Eq. (2) gives $Kb^2/d=n\hbar^2b^2/2m^*$ in both dimensions. This is the kinetic energy of $n$ particles of mass $m^*$, each given the momentum $\hbar b$.

## Problem 2. The interaction energy

*Evaluate the second term of Eq. (1) to second order in $u$, and show that $u^s$ and $u^a$ do not mix.*

**Solution.** The radial integral of $\delta n$ is $\hbar v_Fu_\sigma$. To first order, the density of spin $\sigma$ thus changes by

$$\delta n_\sigma=\tfrac12N_0\hbar v_F\langle u_\sigma\rangle .\tag{3}$$

The interaction term contains two such radial integrals and is already of second order. We may therefore evaluate $f$ with both wave vectors on the Fermi surface, where isotropy makes it a function of the angle $\theta$ between them. With a prime marking the second direction,

$$\delta\Omega_2=\frac12\left(\frac{N_0\hbar v_F}{2}\right)^2\sum_{\sigma\sigma'}\left\langle\!\left\langle (f^s+\sigma\sigma'f^a)(u^s+\sigma u^a)(u^{s\prime}+\sigma'u^{a\prime})\right\rangle\!\right\rangle .$$

Terms odd in $\sigma$ or in $\sigma'$ cancel in the spin sum, which leaves $4(f^su^su^{s\prime}+f^au^au^{a\prime})$. Define the dimensionless Landau functions $F^{s,a}(\theta)=N_0f^{s,a}(\theta)$ and add Eq. (2):

$$\delta\Omega=K\sum_{c=s,a}\left[\left\langle (u^c)^2\right\rangle+\left\langle\!\left\langle F^c(\theta)\,u^c\,u^{c\prime}\right\rangle\!\right\rangle\right].\tag{4}$$

No term contains both $u^s$ and $u^a$, so the two can be tested separately. Equation (4) holds in two and in three dimensions.

## Problem 3. The stability conditions in three dimensions

*Expand the Landau functions in Legendre polynomials and the deformation in orthonormal spherical harmonics,*

$$F^c(\theta)=\sum_{l=0}^\infty F_l^c\,P_l(\cos\theta),\qquad u^c=\sum_{l,m}u^c_{lm}Y_{lm}(\hat{\mathbf k}).$$

*Bring Eq. (4) to a sum of squares and read off the conditions for stability.*

**Solution.** Put $x=\cos\theta$. The orthogonality of the Legendre polynomials gives the Landau parameters as

$$\frac{F_l^c}{2l+1}=\frac12\int_{-1}^1F^c\,P_l(x)\,dx .\tag{5}$$

The addition theorem of spherical harmonics states that

$$P_l(\cos\theta)=\frac{4\pi}{2l+1}\sum_{m=-l}^{l}Y_{lm}(\hat{\mathbf k})\,Y^*_{lm}(\hat{\mathbf k}') .$$

A direction average is an integral over solid angle divided by $4\pi$. Averaging over $\hat{\mathbf k}'$ and using orthonormality therefore yields

$$\left\langle F^c(\theta)\,Y_{lm}(\hat{\mathbf k}')\right\rangle'=\frac{F_l^c}{2l+1}\,Y_{lm}(\hat{\mathbf k}).$$

Each harmonic is thus an eigenfunction of the interaction. Since $u^c$ is real, $\langle(u^c)^2\rangle=\sum_{lm}|u^c_{lm}|^2/4\pi$, and Eq. (4) becomes

$$\delta\Omega=\frac{K}{4\pi}\sum_{c=s,a}\sum_{l,m}\lambda_l^c\,|u^c_{lm}|^2,\qquad \lambda_l^c=1+\frac{F_l^c}{2l+1}.\tag{6}$$

We call a pair $(l,c)$ a channel and $\lambda_l^c$ its stiffness. If all stiffnesses are positive, the sum is positive for every nonzero deformation. If one is negative, the real deformation $u^c\propto Y_{l0}$ lowers $\Omega$ at arbitrarily small amplitude, whatever the other stiffnesses are. If one is zero, the second-order term vanishes for that deformation and higher orders decide. The necessary and sufficient conditions for stability, the **Pomeranchuk conditions**, are therefore

$$\boxed{F_l^{s}>-(2l+1),\qquad F_l^{a}>-(2l+1),\qquad l=0,1,2,\dots}\tag{7}$$

The shapes of the harmonics identify the lowest channels:

| $l$ | Bound on $F_l$ | Symmetric deformation | Antisymmetric deformation |
|---|---|---|---|
| 0 | $-1$ | change of density | spin polarisation |
| 1 | $-3$ | common shift of both spheres | opposite shifts of the two spheres |
| 2 | $-5$ | common quadrupolar distortion | opposite quadrupolar distortions |

For $l\ge1$ the average $\langle Y_{lm}\rangle$ vanishes, so by Eq. (3) these channels leave the density and the polarisation unchanged to first order.

## Problem 4. The conditions in a two-dimensional channel

*For a circular Fermi surface, use the convention*

$$F^c(\theta)=F_0^c+2\sum_{l=1}^\infty F_l^c\cos l\theta$$

*and derive the stability conditions. Apply them to a model single-valley transistor channel with $F^a=0$ and $F^s=c_0+c_1\cos\theta+c_2\cos2\theta$. The assumed coefficients are $c_0$ = 1, $c_1$ = 0.8 and $c_2$ = −1.5.*

**Solution.** Let $\varphi$ be the polar angle of $\mathbf k$, so that $\theta=\varphi-\varphi'$. With sums over all integers $l$,

$$F^c=\sum_lF^c_{|l|}\,e^{il(\varphi-\varphi')},\qquad u^c=\sum_lu^c_l\,e^{il\varphi}.$$

The average over $\varphi'$ picks out one term of the first series:

$$\left\langle F^c\,e^{il\varphi'}\right\rangle'=F^c_{|l|}\,e^{il\varphi}.$$

Parseval's theorem gives $\langle(u^c)^2\rangle=\sum_l|u_l^c|^2$, and Eq. (4) becomes

$$\delta\Omega=K\sum_{c=s,a}\sum_l\left(1+F^c_{|l|}\right)|u_l^c|^2 .$$

The argument of Problem 3, with the trial deformation $u^c\propto\cos l\varphi$, gives

$$\boxed{F_l^{s}>-1,\qquad F_l^{a}>-1,\qquad l=0,1,2,\dots\qquad(d=2)}\tag{8}$$

The bound depends on how the expansion is normalised. In the model channel $F_0^s=c_0$, but $F_1^s=c_1/2$ and $F_2^s=c_2/2$. The symmetric stiffnesses for $l=0,1,2$ are 2, 1.40 and 0.250, and all the others equal 1. The model channel is stable although $c_2<-1$, because its quadrupolar stiffness vanishes at $c_2=-2$.

## Problem 5. Stiffness and linear response

*For a stable liquid, find the response of the density to a small change $\delta\mu$ of the chemical potential, and the response of the magnetisation to a small applied field $B$. Let the field couple through the spin energy $-\sigma\mu_BB$ alone, where $\mu_B$ is the Bohr magneton and $\sigma=+1$ labels the moment parallel to the field.*

**Solution.** The two perturbations add the term

$$-\delta\mu\,(\delta n_++\delta n_-)-\mu_BB\,(\delta n_+-\delta n_-)$$

to $\delta\Omega$. By Eq. (3) this term involves the direction averages of $u^s$ and $u^a$, so the channels with $l\ge1$ stay at their minimum, zero amplitude. For direction-independent $u^s$ and $u^a$,

$$\delta\Omega=K\lambda_0^s(u^s)^2+K\lambda_0^a(u^a)^2-N_0\hbar v_F\left(\delta\mu\,u^s+\mu_BB\,u^a\right),$$

with $\lambda_0^c=1+F_0^c$ in both dimensions. Setting the two derivatives to zero and inserting $K$ from Eq. (2) gives

$$u^s=\frac{\delta\mu}{\hbar v_F\lambda_0^s},\qquad u^a=\frac{\mu_BB}{\hbar v_F\lambda_0^a}.$$

The magnetisation is $M=\mu_B(\delta n_+-\delta n_-)$. With the SI volume susceptibility defined for $d=3$ as $\chi=\mu_0M/B$, where $\mu_0$ is the vacuum permeability,

$$\frac{\partial n}{\partial\mu}=\frac{N_0}{1+F_0^s},\qquad \chi=S\,\mu_0\mu_B^2N_0,\qquad S=\frac1{1+F_0^a}.\tag{9}$$

The factor $S$ is called the Stoner enhancement. The two $l=0$ conditions are equivalent to positive, finite values of $\partial n/\partial\mu$ and $\chi$. As $F_0^a$ approaches $-1$ from above, the restoring force against polarisation goes to zero and $\chi$ diverges.

## Problem 6. Which channel fails first?

*In three dimensions, assume a model interaction made of a direct term and an exchange term between equal spins:*

$$f_{\sigma\sigma'}=V(0)-\delta_{\sigma\sigma'}V(|\mathbf k-\mathbf k'|),\qquad V(q)=\frac{V_0\,q_s^2}{q^2+q_s^2}.$$

*Here $V_0>0$ is the strength of a screened repulsion and $q_s>0$ is its screening wave number. Find the channel whose stiffness first reaches zero as $V_0$ grows.*

**Solution.** On the Fermi surface $q^2=2k_F^2(1-x)$, and the spin factor is $\delta_{\sigma\sigma'}=(1+\sigma\sigma')/2$. Introduce

$$z=1+\frac{q_s^2}{2k_F^2}>1,\qquad A=\tfrac12N_0V_0(z-1)>0 .$$

The Landau functions are then

$$F^a=-\frac{A}{z-x},\qquad F^s=\frac{2A}{z-1}-\frac{A}{z-x}.$$

Equation (5) calls for the integrals

$$Q_l=\frac12\int_{-1}^1\frac{P_l(x)}{z-x}\,dx .$$

The first is a logarithm, and the next two follow from the identity $x/(z-x)=z/(z-x)-1$:

$$Q_0=\frac12\ln\frac{z+1}{z-1},\qquad Q_1=zQ_0-1,\qquad Q_2=\frac{3zQ_1-Q_0}{2}.$$

The constant in $F^s$ contributes to $l=0$ and to no higher channel. The stiffnesses are

$$\lambda_0^a=1-AQ_0,\qquad \lambda_0^s=1+\frac{2A}{z-1}-AQ_0,\qquad \lambda_l^{s}=\lambda_l^{a}=1-AQ_l\quad(l\ge1).\tag{10}$$

Inside the interval the weight $1/(z-x)$ is positive, and $|P_l(x)|<1$ for $l\ge1$. Hence $|Q_l|<Q_0$, which gives $\lambda_l^{s,a}>\lambda_0^a$ for every $l\ge1$. The weight is also smaller than $1/(z-1)$, so $Q_0<1/(z-1)$ and $\lambda_0^s>1$.

Spin polarisation is therefore the softest channel at any $V_0$ and $q_s$. For this interaction the infinite set of conditions (7) reduces to the single condition $F_0^a=-AQ_0>-1$.

## Problem 7. Crossing the threshold

*Equation (6) cannot give the amplitude that results when $\lambda_0^a<0$, so add two premises in three dimensions. Let the band be parabolic at all $k$, with $E_F=\hbar^2k_F^2/2m^*$. Let the spin-dependent interaction energy keep the form $F_0^a(n_+-n_-)^2/2N_0$ at finite polarisation, with $F_0^a$ and $N_0$ fixed at their unpolarised values. For spherical Fermi surfaces at fixed total density, find the equilibrium polarisation $\zeta=(n_+-n_-)/n$.*

**Solution.** The two spin populations have densities $n(1\pm\zeta)/2$ and mean kinetic energies $\tfrac35E_F(1\pm\zeta)^{2/3}$ per particle. Using $N_0=3n/2E_F$, the energy density $E$ is, up to a constant,

$$\frac{E}{nE_F}=\frac3{10}\left[(1+\zeta)^{5/3}+(1-\zeta)^{5/3}\right]+\frac{F_0^a}{3}\zeta^2-\frac{\mu_BB}{E_F}\zeta .$$

At $B=0$ the binomial series gives

$$\frac{E(\zeta)-E(0)}{nE_F}=\frac{1+F_0^a}{3}\,\zeta^2+\frac{\zeta^4}{81}+\dots$$

To first order $\zeta=3u^a/k_F$, so the quadratic term reproduces the energy $K\lambda_0^a(u^a)^2$ of Problem 5. The condition $dE/d\zeta=0$ reads

$$g(\zeta)+\frac23F_0^a\,\zeta=\frac{\mu_BB}{E_F},\qquad g(\zeta)=\frac{(1+\zeta)^{2/3}-(1-\zeta)^{2/3}}{2}.\tag{11}$$

In the series $g=\tfrac23\zeta+\tfrac4{81}\zeta^3+\dots$ each coefficient follows from the previous one through two further negative factors in the binomial coefficient, so all are positive. The ratio $g/\zeta$ therefore rises monotonically, from $2/3$ at $\zeta=0$ to $2^{-1/3}$ at $\zeta=1$.

Three regimes follow at $B=0$. For $F_0^a\ge-1$ the energy rises with $|\zeta|$, and the unpolarised state is the minimum. For $-3\cdot2^{-4/3}<F_0^a<-1$ the unpolarised state is a maximum, and Eq. (11) has one pair of nonzero roots $\pm\zeta_0$, which are the minima. For $F_0^a\le-3\cdot2^{-4/3}$ the energy falls with $|\zeta|$ over the whole range $0<|\zeta|<1$, and the minima are the fully polarised states $\zeta=\pm1$. In the middle regime, to leading order in the distance from the threshold $F_0^a=-1$,

$$\zeta_0=\sqrt{-\tfrac{27}{2}\,(1+F_0^a)}.\tag{12}$$

Under the added premises, violating the $l=0$ antisymmetric condition produces a ferromagnet whose polarisation grows continuously from zero.

## Problem 8. A model of palladium near $F_0^a=-1$

*Represent a palladium contact film by a bulk model metal with one spherical Fermi surface and the interaction of Problem 6. The assumed parameters are $n$ = 3 × 10²² cm⁻³, $m^*$ = 5 electron masses, $q_s/k_F$ = 1 and $F_0^a$ = −0.9. All electronic results below belong to this model and are not measured properties of palladium.*

*(a) Test the stability. (b) Find the susceptibility and the polarisation at $B$ = 10 T. (c) Find the zero-field polarisation if the assumed $F_0^a$ is changed to −1.01.*

**Solution.** (a) The screening ratio gives $z$ = 1.50 and $Q_0$ = 0.805. The chosen $F_0^a$ then fixes $A=-F_0^a/Q_0$ = 1.12. Equation (10), with $F_l=(2l+1)(\lambda_l-1)$, yields:

| Channel | Landau parameter | Bound | Stiffness |
|---|---|---|---|
| $l=0$, antisymmetric | −0.9 | $-1$ | 0.100 |
| $l=0$, symmetric | 3.57 | $-1$ | 4.57 |
| $l=1$, both | −0.695 | $-3$ | 0.768 |
| $l=2$, both | −0.355 | $-5$ | 0.929 |

Every listed stiffness is positive, and by Problem 6 those of all higher channels exceed $\lambda_0^a$. The model is stable. An increase of $V_0$ by 11.1 % at fixed $N_0$ and $z$ would bring it to the ferromagnetic threshold.

(b) The density and mass give $k_F$ = 9.61 nm⁻¹, $E_F$ = 0.704 eV and $N_0$ = 6.39 × 10²² eV⁻¹ cm⁻³. The unenhanced susceptibility $\mu_0\mu_B^2N_0$ is 4.31 × 10⁻⁵. By Eq. (9) the enhancement is $S$ = 10, so that $\chi$ = 4.31 × 10⁻⁴.

In linear response the polarisation is

$$\zeta=\frac{M}{n\mu_B}=\frac{3S\mu_BB}{2E_F},$$

which amounts to 1.23 %. The root of the nonlinear Eq. (11) is 1.23 %, and the two differ by less than one part in a thousand.

(c) The stiffness $\lambda_0^a$ is now −0.0100, so Eq. (7) is violated and the unpolarised state is unstable. The nonzero root of Eq. (11) at $B=0$ is $\zeta_0$ = 0.358, and the leading-order Eq. (12) gives 0.367. This spontaneous polarisation is more than twenty times the one induced by the field in part (b).

## Problem 9. The model film under strain

*Give the film of Problem 8, with $F_0^a$ = −0.9, a (001) orientation, a free surface and an equal biaxial tensile strain $e_\parallel$ = 1 %. Use linear elasticity with the compiled room-temperature constants of palladium (Blaschke), $C_{11}$ = 227.1 GPa and $C_{12}$ = 176.04 GPa, taken as independent of temperature.*

*Assume that the Fermi surface stays spherical, that $z$ stays fixed, and that a relative volume change $\Delta$ multiplies $A$ by $1+\gamma\Delta$, with an assumed $\gamma$ = 2. Does the film remain stable, and how does its enhancement change?*

**Solution.** The normal stress vanishes at the free surface, so Hooke's law for a cubic crystal gives $C_{11}e_\perp+2C_{12}e_\parallel=0$ for the normal strain $e_\perp$. The relative volume change is

$$\Delta=2e_\parallel+e_\perp=2\left(1-\frac{C_{12}}{C_{11}}\right)e_\parallel ,$$

which equals 0.450 %. Since $F_0^a=-AQ_0$, the strained parameter is $F_0^a(1+\gamma\Delta)$ = −0.908. Inserting it in Eq. (9) and using $F_0^a/(1+F_0^a)=1-S$ gives

$$\frac{S_{\text{strained}}}{S}=\frac{1}{1-(S-1)\gamma\Delta}.$$

To first order, a relative change of the interaction is thus amplified by the factor $S-1$ in the enhancement. Here $|F_0^a|$ grows by 0.90 %, while the enhancement grows by 8.8 %, to 10.9.

The denominator vanishes at $\Delta_c=1/[\gamma(S-1)]$ = 5.56 %, where the assumed linear law reaches $F_0^a=-1$. This is more than ten times the imposed volume change. The softest stiffness of the strained model film is 0.0919, which is positive, so by Problem 6 the film satisfies all the Pomeranchuk conditions.